# The decay $\pi^0\to\gamma\gamma$: current algebra with and without the anomaly

Anyone who writes a low-energy Lagrangian for pions and photons must decide whether it contains the term $\pi^0\,\epsilon^{\mu\nu\rho\sigma}F_{\mu\nu}F_{\rho\sigma}$ at leading order, with a coefficient fixed by the pion decay constant $f$, or only as a correction proportional to $m^2$. The first choice gives a two-photon width near $7.8$ eV and a lifetime of $8.4\times10^{-17}$ s. The second fixes only a suppression of the width by $m^4/\Lambda_h^4$, with $m$ the pion mass and $\Lambda_h$ a hadronic scale; for $\Lambda_h$ near $4\pi f$ this means a width in the meV range and a lifetime of a few times $10^{-13}$ s. The measured width is roughly 8 eV.

## The problem

Find $\Gamma(\pi^0\to\gamma\gamma)$ at order $e^2$ in the amplitude from the axial current, for the chosen inputs $m=135$ MeV and $f=92$ MeV.

Units are $\hbar=c=1$ with $\alpha=e^2/4\pi$. The metric is $(+,-,-,-)$, $\gamma_5=i\gamma^0\gamma^1\gamma^2\gamma^3$ and $\epsilon^{0123}=+1$. Since $\gamma^0\gamma^1\gamma^2\gamma^3=-i\gamma_5$ and $\gamma_5^2=1$, we have $\mathrm{tr}\,\gamma_5\gamma^\mu\gamma^\nu\gamma^\rho\gamma^\sigma=-4i\epsilon^{\mu\nu\rho\sigma}$. The quarks $u,d$ have equal mass $m_q$. The current and $f$ are defined by
$$J_5^\mu=\bar q\gamma^\mu\gamma_5\tfrac{\tau^3}{2}q,\qquad \langle0|J_5^\mu(x)|\pi^0(p)\rangle=-ifp^\mu e^{-ipx}.$$

## Kinematics

The photons have momenta $k_1,k_2$, with $q=k_1+k_2$. The pion is a pseudoscalar, so parity requires one $\epsilon$ tensor in the amplitude, and its four indices can only be filled by the four available vectors:
$$\mathcal M=\mathcal A\,\mathcal E,\qquad \mathcal E=\varepsilon^*_{1\nu}\varepsilon^*_{2\rho}\,\mathcal E^{\nu\rho},\qquad \mathcal E^{\nu\rho}=\epsilon^{\nu\rho\alpha\beta}k_{1\alpha}k_{2\beta}.$$
In the rest frame $k_{1,2}=\frac m2(1,\pm\mathbf n)$ and the polarizations are spatial, so the time index is $\alpha$ or $\beta$. Three lowered spatial indices give $(-1)^3$. For $\alpha=0$, $\epsilon^{ij0k}=\epsilon^{0ijk}$ and the term is $-\frac m2\,\boldsymbol\varepsilon_1^*\cdot(\boldsymbol\varepsilon_2^*\times\mathbf k_2)$. For $\beta=0$, $\epsilon^{ijk0}=-\epsilon^{0ijk}$ and the term is $+\frac m2\,\boldsymbol\varepsilon_1^*\cdot(\boldsymbol\varepsilon_2^*\times\mathbf k_1)$. With $\mathbf k_2=-\mathbf k_1$ the two terms are equal, and
$$\mathcal E=\tfrac{m^2}{2}\,\mathbf n\cdot(\boldsymbol\varepsilon_1^*\times\boldsymbol\varepsilon_2^*).$$
In a linear basis the $xy$ and $yx$ states give $\pm m^2/2$ and the $xx$, $yy$ states give zero: the photons are polarized at right angles, and $\sum|\mathcal E|^2=m^4/2$. The phase space is
$$\Phi_2=\int\frac{d^3k_1\,d^3k_2\,(2\pi)^4\delta^4(q-k_1-k_2)}{(2\pi)^6\,4\omega_1\omega_2}=\int\frac{k^2dk\,d\Omega}{4\pi^2\,4k^2}\,\delta(m-2k)=\frac{4\pi}{16\pi^2}\cdot\frac12=\frac1{8\pi}.$$
The photons are identical, so the full solid angle counts each state twice and a factor $\frac12$ is needed. Omitting it would double the width.
$$\Gamma=\frac12\cdot\frac1{2m}\cdot\frac1{8\pi}\cdot\mathcal A^2\,\frac{m^4}{2}=\frac{\mathcal A^2m^3}{64\pi}.\tag1$$

## The tempting solution

Step A. The Dirac equation gives $\partial_\mu(\bar\psi\gamma^\mu\gamma_5\psi)=2M\bar\psi i\gamma_5\psi$ for a fermion of mass $M$, with or without a photon field. Hence $\partial_\mu J_5^\mu=m_q\bar qi\gamma_5\tau^3q$. The definition of $f$ gives $\langle0|\partial J_5|\pi^0\rangle=(-ip_\mu)(-ifp^\mu)=-fm^2$, so the field $\pi\equiv-m_q\bar qi\gamma_5\tau^3q/(fm^2)$ is a correctly normalized pion field and
$$\partial_\mu J_5^\mu=-fm^2\pi\quad(\text{PCAC}).$$

Step B. Define the source $j=(\Box+m^2)\pi$ and $\langle\gamma\gamma|j(0)|0\rangle=\mathcal A(q^2)\mathcal E$. At $q^2=m^2$ the reduction formula makes this the decay amplitude. The matrix element goes as $e^{iqx}$, so $\Box\to-q^2$ and $\langle\gamma\gamma|\pi|0\rangle=\mathcal A\,\mathcal E/(m^2-q^2)$. Assume that $\mathcal A$ varies on a hadronic scale $\Lambda_h\gg m$, so that $\mathcal A(m^2)=\mathcal A(0)+O(m^2/\Lambda_h^2)$.

Step C, the Sutherland–Veltman theorem. Write $\langle\gamma\gamma|J_5^\mu|0\rangle=\varepsilon^*_{1\nu}\varepsilon^*_{2\rho}\mathcal T^{\mu\nu\rho}(k_1,k_2)$, continued to arbitrary $k_1,k_2$. If no charged particle is massless and $m\neq0$, $\mathcal T$ has a Taylor series at $k_1=k_2=0$. Differentiating the gauge condition $k_{1\nu}\mathcal T^{\mu\nu\rho}=0$ with respect to $k_{1\sigma}$ gives $\mathcal T^{\mu\sigma\rho}=-k_{1\nu}\,\partial\mathcal T^{\mu\nu\rho}/\partial k_{1\sigma}$, which vanishes at $k_1=0$. The same holds for $k_2$. Every Taylor term therefore holds at least one $k_1$ and one $k_2$. The invariant tensors $g$ and $\epsilon$ have even rank, so a rank-three term holds an odd number of momenta, which must be three or more. Then $\langle\gamma\gamma|\partial J_5|0\rangle=iq_\mu\mathcal T^\mu$ is of fourth degree. For real photons it is $\mathcal E$, of second degree, times a function of the only scalar $q^2$, and so
$$\langle\gamma\gamma|\partial J_5|0\rangle=O(q^2)\,\mathcal E.\tag2$$

Step D. Steps A to C give $-fm^2\mathcal A(q^2)/(m^2-q^2)=O(q^2)$, so $\mathcal A(0)=0$. The on-shell amplitude is of relative order $m^2/\Lambda_h^2$ and the width of relative order $m^4/\Lambda_h^4$. The theorem fixes this power and not its coefficient. With $\Lambda_h=4\pi f=1156$ MeV the factors are $0.01364$ and $1.86\times10^{-4}$, and applied to the natural scale $\alpha/\pi f$ of the amplitude they give $1.45\times10^{-3}$ eV, far below the measured width.

## Locating the fault

Each step can be tested on one free fermion of mass $M$ and charge $Qe$. The vertex is $-ieQ\gamma^\nu$, the propagator is $iS(p)$ with $S(p)=(\not p-M)^{-1}$, and the loop gives $-1$. The prefactor is $(-1)(-ieQ)^2i^3=-ie^2Q^2$, so $\langle\gamma\gamma|\bar\psi\gamma^\mu\gamma_5\psi|0\rangle=-ie^2Q^2\,T^\mu$ and $\langle\gamma\gamma|\bar\psi\gamma_5\psi|0\rangle=-ie^2Q^2P$, where (polarizations removed)
$$T^{\mu\nu\rho}=\int\!\frac{d^4l}{(2\pi)^4}\,\mathrm{tr}\,[\gamma^\mu\gamma_5S(l-k_2)\gamma^\rho S(l)\gamma^\nu S(l+k_1)]+(k_1\nu\leftrightarrow k_2\rho),$$
and $P^{\nu\rho}$ has $\gamma_5$ in place of $\gamma^\mu\gamma_5$.

### The pseudoscalar triangle

The numerator is $\mathrm{tr}[\gamma_5(\not l-\not k_2+M)\gamma^\rho(\not l+M)\gamma^\nu(\not l+\not k_1+M)]$. The powers $M^0$ and $M^2$ have an odd number of $\gamma$ matrices, and $M^3$ multiplies $\mathrm{tr}\,\gamma_5\gamma^\rho\gamma^\nu=0$. Let $[abcd]$ be $\epsilon$ contracted with the four entries. The terms linear in $M$ are $-4iM$ times
$$[\rho\,l\,\nu\,(l+k_1)]+[(l-k_2)\,\rho\,\nu\,(l+k_1)]+[(l-k_2)\,\rho\,l\,\nu].$$
Entries with $l$ twice vanish, which leaves $[\rho l\nu k_1]+[l\rho\nu k_1]-[k_2\rho\nu l]-[k_2\rho\nu k_1]-[k_2\rho l\nu]$. The first two cancel by antisymmetry, and so do the third and fifth. Two transpositions turn $[k_2\rho\nu k_1]$ into $[\nu\rho k_1k_2]$. The trace is $4iM\mathcal E^{\nu\rho}$, independent of $l$, so $P$ converges. The crossed term is $[\rho\nu k_2k_1]$, the same tensor, and doubles the result.

Feynman parameters $x$ for $(l+k_1)^2-M^2$ and $y$ for $(l-k_2)^2-M^2$ give $2\int dx\,dy\,(\ell^2-\Delta)^{-3}$ over $x,y\ge0$, $x+y\le1$, with $\ell=l+xk_1-yk_2$. For real photons $\Delta=M^2+(xk_1-yk_2)^2=M^2-xyq^2$, because $2k_1\!\cdot\!k_2=q^2$. Wick rotation gives $d^4\ell=i\pi^2u\,du$ with $u=-\ell^2$, so
$$\int\!\frac{d^4\ell}{(2\pi)^4}\frac1{(\ell^2-\Delta)^3}=\frac{-i}{16\pi^2}\int_0^\infty\!\frac{u\,du}{(u+\Delta)^3}=\frac{-i}{32\pi^2\Delta}.$$
Collecting, $P=2\cdot4iM\mathcal E\cdot2\cdot\frac{-i}{32\pi^2}\int dx\,dy/\Delta$, that is
$$2MP=\frac{F_M(q^2)}{2\pi^2}\,\mathcal E,\qquad F_M=2M^2\!\int\!\frac{dx\,dy}{M^2-xyq^2}.$$
Let $\tau=q^2/4M^2$ and expand the denominator. The $y$ integral followed by a beta function gives $\int(xy)^n=\int_0^1x^n(1-x)^{n+1}dx/(n+1)=(n!)^2/(2n+2)!$, so $F_M=\sum_n 2\,(4\tau)^n(n!)^2/(2n+2)!$. The function $w=\arcsin^2z$ obeys $(1-z^2)w''-zw'=2$, so its coefficients obey $a_2=1$ and $(k+2)(k+1)a_{k+2}=k^2a_k$. The numbers $a_{2n+2}=2\cdot4^n(n!)^2/(2n+2)!$ satisfy both. Therefore
$$F_M=\frac{\arcsin^2\sqrt\tau}{\tau}=1+\frac{q^2}{12M^2}+\frac{8\tau^2}{45}+\dots$$
Since $F_M(0)=1$, the matrix element $\langle\gamma\gamma|2M\bar\psi i\gamma_5\psi|0\rangle=2M\,i\,(-ie^2Q^2P)=e^2Q^2F_M\mathcal E/2\pi^2$ does not vanish like $q^2\mathcal E$. All assumptions of step C hold for a massive fermion, so step A and gauge invariance cannot both be true.

### The axial triangle

With $p'=l+k_1$, $p=l-k_2$ and $q=p'-p$, anticommuting $\gamma_5$ gives $\not q\gamma_5=(\not p'-M)\gamma_5+\gamma_5(\not p-M)+2M\gamma_5$, hence
$$S(p')\not q\gamma_5S(p)=\gamma_5S(p)+S(p')\gamma_5+2M\,S(p')\gamma_5S(p).$$
The last term gives $2MP$. The first leaves $\mathrm{tr}[\gamma_5S(l-k_2)\gamma^\rho S(l)\gamma^\nu]$, whose numerator is $-4i[(l-k_2)\rho\,l\,\nu]=4i[k_2\rho\,l\,\nu]$. If $\int l^\alpha/\{((l-k_2)^2-M^2)(l^2-M^2)\}$ existed it would be proportional to $k_2^\alpha$ and the term would vanish. Step A silently says this. But the integral diverges linearly. Moving the origin, $l\to l+a$, changes it by a surface term on a large Euclidean sphere, $a^\beta\,2\pi^2R^3\langle n^\alpha n_\beta\rangle R^{-3}\,i/(2\pi)^4=ia^\alpha/32\pi^2$, and $a\propto k_1$ makes the term nonzero.

Such shifts are what gauge invariance requires. From $S(l)\not k_1S(l+k_1)=S(l)-S(l+k_1)$ and $S(l-k_1)\not k_1S(l)=S(l-k_1)-S(l)$, with $\Gamma=\gamma^\mu\gamma_5$,
$$k_{1\nu}T^{\mu\nu\rho}=\int\mathrm{tr}\,\Gamma\{S(l-k_2)\gamma^\rho S(l)-S(l-k_2)\gamma^\rho S(l+k_1)+S(l-k_1)\gamma^\rho S(l+k_2)-S(l)\gamma^\rho S(l+k_2)\}.$$
The first term cancels the fourth only after $l\to l+k_2$, and the second cancels the third only after $l\to l+k_2-k_1$.

Pauli–Villars regularization makes these moves legal. Subtract the same integrand with $M\to\Lambda$. Odd powers of the mass drop out of the trace and the mass-independent leading term cancels, so each integrand falls faster by $l^{-2}$. The triangle then falls as $l^{-5}$ and converges. The two-propagator terms fall at least as $l^{-4}$, for which the surface term $R^3R^{-4}$ vanishes. Both vector identities hold, the leftover axial terms, whose numerators are linear in $l$, fall as $l^{-5}$, converge, and vanish because each is proportional to its one external momentum contracted twice with $\epsilon$, and the algebraic identity holds for each mass:
$$q_\mu T^{\mu\nu\rho}_{\rm reg}=2MP_M-2\Lambda P_\Lambda=\frac{F_M-F_\Lambda}{2\pi^2}\mathcal E^{\nu\rho}\;\xrightarrow{\Lambda\to\infty}\;\frac{F_M-1}{2\pi^2}\mathcal E^{\nu\rho}.$$
The regulator does not decouple, because $P_\Lambda\propto1/\Lambda$ is multiplied by $2\Lambda$. The result is the same in every scheme that keeps both vector identities. A linearly divergent amplitude is ambiguous only by a term $\epsilon^{\mu\nu\rho\alpha}(ak_1+bk_2)_\alpha$, and contraction with $k_{1\nu}$ and $k_{2\rho}$ forces $b=0$ and $a=0$. Also $F_M-1=O(q^2)$, so step C is obeyed. The fault is in step A.

### Operator form

We have $\langle\partial_\mu(\bar\psi\gamma^\mu\gamma_5\psi)\rangle=iq_\mu(-ie^2Q^2T^\mu)=e^2Q^2(F_M-1)\mathcal E/2\pi^2$. The $F_M$ part is the mass term. For the remainder, $\epsilon^{\mu\nu\rho\sigma}F_{\mu\nu}F_{\rho\sigma}=4\epsilon^{\mu\nu\rho\sigma}\partial_\mu A_\nu\partial_\rho A_\sigma$. Outgoing photons give $\partial\to ik$ and there are two equal contractions, so the matrix element is $4\cdot2\cdot i^2[k_1\varepsilon_1^*k_2\varepsilon_2^*]=+8\mathcal E$, the reordering to $[\varepsilon_1^*\varepsilon_2^*k_1k_2]$ being odd (three transpositions). Thus
$$\partial_\mu(\bar\psi\gamma^\mu\gamma_5\psi)=2M\bar\psi i\gamma_5\psi-\frac{e^2Q^2}{16\pi^2}\epsilon^{\mu\nu\rho\sigma}F_{\mu\nu}F_{\rho\sigma}.$$
With $F_{0i}=E^i$ and $F_{jk}=-\epsilon_{jkl}B^l$, $\epsilon FF=4\epsilon^{0ijk}F_{0i}F_{jk}=-8\,\mathbf E\cdot\mathbf B$, and the anomaly is $+e^2Q^2\,\mathbf E\cdot\mathbf B/2\pi^2$. Counting states confirms it for $M=0$. The lowest Landau level has $eQB/2\pi$ states per area, a parallel electric field fills $eQE/2\pi$ right-handed states per length and time and empties as many left-handed ones, and $N_R-N_L$ grows at twice the product.

## The right solution

Summing over colours with weight $\tau^3/2$ replaces $Q^2$ by $C/2$, where $C=N_c(Q_u^2-Q_d^2)=3(\frac49-\frac19)=1$. The triangle with two gluons carries $\mathrm{tr}\,\tau^3=0$. The coefficient comes from the regulator loop and is independent of $m_q$. That gluon exchange does not change it is the Adler–Bardeen theorem, used here without a full proof. Its reason is that, with the gluon momenta cut off at a scale held fixed as $\Lambda\to\infty$, a regulator loop with further gluon legs can, by gauge invariance, produce only operators of dimension above four, which vanish as powers of $1/\Lambda$. With $e^2/32\pi^2=\alpha/8\pi$,
$$\partial_\mu J_5^\mu=-fm^2\pi-\frac{\alpha C}{8\pi}\epsilon^{\mu\nu\rho\sigma}F_{\mu\nu}F_{\rho\sigma}.$$
Insert this in (2), using step B and $\langle\epsilon FF\rangle=8\mathcal E$:
$$-\frac{fm^2\mathcal A(q^2)}{m^2-q^2}-\frac{\alpha C}{\pi}=O(q^2)\quad\Rightarrow\quad\mathcal A(0)=-\frac{\alpha C}{\pi f}.$$
This is the amplitude of $\mathcal L=-(\alpha C/8\pi f)\,\pi^0\epsilon FF$, which settles the opening decision. Equation (1) gives
$$\Gamma=\frac{\alpha^2m^3C^2}{64\pi^3f^2}\left[1+O(m^2/\Lambda_h^2)\right].$$
One could rescue step A by defining the pion field as $-\partial J_5/fm^2$. Its amplitude is $\mathcal A(q^2)+(\alpha C/\pi f)(m^2-q^2)/m^2$. This does vanish at $q^2=0$, but it varies on the scale $m$, so the smoothness in step B fails and the on-shell value is unchanged.

## A model with and without the anomaly

Smoothness is an assumption in QCD, and a linear sigma model shows it explicitly. Take a coloured doublet of mass $M$ with $\mathcal L\supset-g\,\pi\,\bar\psi i\gamma_5\tau^3\psi$. To first order in the meson fluctuations, $j=-g\bar\psi i\gamma_5\tau^3\psi$ and $J_5^\mu=\bar\psi\gamma^\mu\gamma_5\frac{\tau^3}2\psi+f\partial^\mu\pi$, whose last term reproduces $-ifp^\mu$. Apart from products of a meson fluctuation with other fields, the classical divergence is $(M-gf)\bar\psi i\gamma_5\tau^3\psi-fm^2\pi$, so PCAC requires $g=M/f$. The products, such as $-g\pi\bar\psi\psi$ from the fermion current, then cancel against the divergence of the part of the current that is bilinear in the meson fields, which is omitted here. Meson loops supply no $\epsilon$ tensor at one loop. Then $\mathcal A\,\mathcal E=-gCe^2P$, and with $e^2/4\pi^2=\alpha/\pi$,
$$\mathcal A(q^2)=-\frac{\alpha C}{\pi f}F_M(q^2).$$
At $q^2=0$ this is the general result for every $M$, and it varies on the scale $12M^2$. The divergence is $(\alpha C/\pi)\,h\,\mathcal E$. The fermion part contributes $F_M-1$ to $h$, and $f\Box\pi\to-fq^2\mathcal A\,\mathcal E/(m^2-q^2)$ contributes the pole:
$$h=F_M-1+\frac{q^2F_M}{m^2-q^2}=\frac{m^2F_M}{m^2-q^2}-1\approx q^2\Big(\frac1{m^2}+\frac1{12M^2}\Big).$$
In the middle form the first term is PCAC and $-1$ is the anomaly.

The anomaly is removed by coupling the pion also to the regulator, with $g_\Lambda=\Lambda/f$. The term $-2\Lambda P_\Lambda$ becomes part of the pion source, PCAC is exact, and $\mathcal A=-(\alpha C/\pi f)(F_M-F_\Lambda)\approx-(\alpha C/\pi f)\,m^2/12M^2$ on shell. This is the Sutherland–Veltman suppression with a definite coefficient.

Above threshold, $\arcsin\sqrt\tau=\pi/2+iL/2$ with $L=\ln\frac{1+\beta}{1-\beta}$ and $\beta^2=1-1/\tau$, because $\sin(\pi/2+iL/2)=\cosh(L/2)$ and $\cosh^2(L/2)=1/(1-\beta^2)=\tau$. The sign of $iL$ is fixed by $q^2\to q^2+i0$, for which the integrand $1/(M^2-xyq^2-i0)$ of $F_M$ has a positive imaginary part. So $\mathrm{Im}\,F_M=\pi L/2\tau$, and $F_M$ falls as $\ln^2\tau/\tau$, so it obeys an unsubtracted dispersion relation with $\frac1\pi\int\mathrm{Im}\,F_M\,ds/s=1$ for any $M$. As $M\to0$ at fixed $q^2$, $F_M\to0$ and $q\cdot T\to-\mathcal E/2\pi^2$, which is not $O(q^2)\mathcal E$: with a massless charged particle the Taylor series of step C does not exist. The same happens for $m=0$, where $h=-1$ and the pion pole sits at $q^2=0$.

## Numbers

With $\alpha=0.007297353$, $|\mathcal A(0)|=\alpha/(\pi\times0.092\ \text{GeV})=0.025248\ \text{GeV}^{-1}$, and
$$\Gamma=\frac{5.325135\times10^{-5}\times2460375\ \text{MeV}^3}{1984.402\times8464\ \text{MeV}^2}=7.80\ \text{eV},\qquad\frac\hbar\Gamma=\frac{6.58212\times10^{-16}}{7.800577}\ \text{s}=8.438\times10^{-17}\ \text{s}.$$
The width goes as $1/f^2$. These inputs give 7.80 eV, $f=92.4$ MeV gives 7.73 eV, and 7.7 eV needs $f=92\sqrt{7.800577/7.7}=92.6$ MeV. Inserting a decay constant normalized as $\sqrt2f$ into this formula halves the width.

For the model choose $M=330$ MeV, roughly a constituent quark mass, and $\Lambda=100$ GeV. Then $\tau=0.041839$ and $F_M=1.014266$, so $F_M-1=0.014266$ against the leading term $m^2/12M^2=0.013946$, while $F_\Lambda-1=1.5\times10^{-7}$. With the anomaly the model gives $7.800577\times1.014266^2=8.02$ eV. This shift of about 3% depends on the chosen $M$; it illustrates a possible size of the neglected terms and is not a prediction. At about 0.2 eV it exceeds the gap between 7.7 and 7.8 eV and already moves the second digit, so if the corrections in QCD are of similar size, the leading-order width and lifetime are good to a few per cent. The further digits are arithmetic on the chosen inputs and not physical accuracy. Without the anomaly, $|\mathcal A|=0.025248\times0.014266=3.602\times10^{-4}\ \text{GeV}^{-1}$, the width ratio is $0.014266^2=2.035\times10^{-4}$, $\Gamma=1.588\times10^{-3}$ eV and $\hbar/\Gamma=4.146\times10^{-13}$ s. The closeness to the earlier $1.45\times10^{-3}$ eV is an accident of the chosen $M$, for which $12M^2\approx(4\pi f)^2$.

Unequal quark masses mix the $\pi^0$ with heavier neutral pseudoscalars and add corrections of first order in the mass difference $m_d-m_u$. For given $m$ and $f$, the leading-order width measures only $|C|$. One colour with the same quark charges gives $C=\frac13$ and $0.867$ eV, but a proton–neutron doublet has $C=1-0=1$, so the decay counts colours only when the charges $\frac23,-\frac13$ are taken as given.

The numerical check below builds both triangles from explicit Dirac matrices and quadrature, without using any Ward identity. It confirms the vector and axial identities on and off shell. It extracts the anomaly coefficient $2MP-q\cdot T$ in units of $\mathcal E$ (printed as E) as $0.0506606$ against $1/2\pi^2=0.0506606$, and finds that $T$ scales with the power $2.9996$ of the momenta. It obtains $F_M=1.014266$ from matrices, from the closed form and from a dispersion integral over an independently computed cut. At $q^2=10^{-3}m^2$ it finds $h/q^2=55.69\ \text{GeV}^{-2}$ against the limit $55.63\ \text{GeV}^{-2}$, the difference being the next order in $q^2/m^2$. Explicit polarization vectors and a numerical phase space then rebuild the width as $7.800579$ eV against $7.800577$ eV, the residue coming from the finite $\Lambda$.

## Computed values

```
alpha = 0.007297353
1/alpha = 137.036
hbar = 6.58212e-16 eV s
m (input) = 135 MeV
f (input) = 92 MeV
M loop (input) = 330 MeV
Lambda regulator (input) = 100 GeV
C = Nc(Qu^2-Qd^2) = 1
alpha^2 = 5.325135e-05
m^3 = 2460375 MeV^3
64 pi^3 = 1984.402
f^2 = 8464 MeV^2
anomaly coefficient numeric = 0.0506606
1/(2 pi^2) = 0.05066059
|A(0)| = alpha C/(pi f) = 0.02524804 GeV^-1
|A(0)| numeric = 0.02524804 GeV^-1
|E(++)|/m^2 = 0.5
sum|E|^2/m^4 = 0.5
Phi_2 numeric = 0.03978874
1/(8 pi) = 0.03978874
Gamma formula, f=92 MeV = 7.800577 eV
Gamma numeric, f=92 MeV = 7.800579 eV
hbar/Gamma = 8.437991e-17 s
Gamma, f=92.4 MeV = 7.733186 eV
f giving 7.7 eV = 92.5989 MeV
Gamma, Nc=1 (C=1/3) = 0.8667308 eV
tau = m^2/4M^2 = 0.04183884
F(m^2) closed form = 1.014266
F(m^2) matrices = 1.014266
F(m^2) dispersion = 1.014266
F(0) dispersion = 1
2 pi^2 q.T/E at m^2 = 0.01426595
F - 1 = 0.01426611
m^2/(12 M^2) = 0.01394628
F_Lambda - 1 = 1.51875e-07
scaling power of T = 2.999563
h/q^2 at q^2=1e-3 m^2 = 55.69061 GeV^-2
1/m^2+1/(12M^2) = 55.63491 GeV^-2
Gamma model with F^2 = 8.024732 eV
|A| anomaly-free = 0.0003601874 GeV^-1
Gamma anomaly-free = 0.001587554 eV
ratio to anomalous = 0.0002035175
hbar/Gamma anomaly-free = 4.146077e-13 s
4 pi f = 1156.106 MeV
m^2/(4 pi f)^2 = 0.01363553
its square = 0.0001859278
Gamma generic estimate = 0.001450344 eV
```
